# Floating Potential of an Isolated Dust Grain in Argon Plasma: a numerical check

```python
"""Floating potential of an isolated grain in argon, orbital-motion-limited model.

Result under test: the root phi < 0 of
    sqrt(Te/me) exp(phi/Te) = sqrt(Ti/mi) (1 - phi/Ti)
is phi = Ti - Te*W0(exp(Ti/Te)*sqrt(mi*Ti/(me*Te))), near -7.1 V.
phi: grain potential against distant plasma (V); Te, Ti: temperatures (eV);
me, mi: electron and ion masses; W0: principal Lambert function.
Internal calculations use SI units, except energies and temperatures in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import gamma, lambertw

e, me, eps0 = const.e, const.m_e, const.epsilon_0
mi = 39.948 * const.atomic_mass
Te, Ti = 3.0, 0.026
radius = 100e-9
density = 1e16
pressure_mtorr = 5.0
high_pressure_mtorr = 100.0
field = 0.03
exchange_cross_section = 1e-18
emission_yield = 0.1
dust_density = 1e13
area = np.pi * radius**2


def mean_speed(temperature, mass):
    return np.sqrt(8 * e * temperature / (np.pi * mass))


def electron_current(phi):
    return area * density * e * mean_speed(Te, me) * np.exp(phi / Te)


def ion_current(phi):
    return area * density * e * mean_speed(Ti, mi) * (1 - phi / Ti)


def lambert_potential(t_e, t_i):
    argument = np.exp(t_i / t_e) * np.sqrt(mi * t_i / (me * t_e))
    return t_i - t_e * lambertw(argument).real


def solve_balance(electron, ion):
    return brentq(lambda p: (ion(p) - electron(p)) * 1e12,
                  -30.0, -0.01, xtol=1e-11)


def quadrature_current(mass, scale, shape, surface_energy):
    """Average speed times capture cross-section over an energy distribution.

    shape(E) is the unnormalized phase-space density; surface_energy is the
    particle's potential energy at the grain surface, in eV.
    """
    low = max(0.0, surface_energy)

    def integrand(energy):
        speed = np.sqrt(2 * e * energy / mass)
        cross_section = area * (1 - surface_energy / energy)
        return speed * cross_section * np.sqrt(energy) * shape(energy) / area

    collected = quad(integrand, low, low + 40 * scale,
                     epsrel=1e-10, limit=200)[0]
    norm = quad(lambda energy: np.sqrt(energy) * shape(energy),
                0, 40 * scale, epsrel=1e-10, limit=200)[0]
    return density * e * area * collected / norm


def electron_quadrature(phi):
    return quadrature_current(me, Te, lambda E: np.exp(-E / Te), -phi)


def ion_quadrature(phi):
    return quadrature_current(mi, Ti, lambda E: np.exp(-E / Ti), phi)


# Closed currents and root against direct velocity-space averages.
for trial in (-2.0, -7.0, -12.0):
    assert np.isclose(electron_quadrature(trial), electron_current(trial),
                      rtol=1e-6)
    assert np.isclose(ion_quadrature(trial), ion_current(trial), rtol=1e-6)
phi = lambert_potential(Te, Ti)
phi_numeric = solve_balance(electron_quadrature, ion_quadrature)
assert abs(phi - phi_numeric) < 1e-5
assert abs(phi + 7.1) < 0.05
potential_grid = np.linspace(-30, 0, 1001)
net_grid = ion_current(potential_grid) - electron_current(potential_grid)
assert np.all(np.diff(net_grid) < 0)

# Newton iteration for x = -phi/Te.
prefactor = np.sqrt(me * Ti / (mi * Te))
ratio = Te / Ti
x = 2.0
newton_potentials = [-Te * x]
for _ in range(3):
    mismatch = x + np.log(prefactor * (1 + ratio * x))
    x -= mismatch / (1 + ratio / (1 + ratio * x))
    newton_potentials.append(-Te * x)
assert abs(newton_potentials[-1] - phi_numeric) < 1e-5

# Grazing condition against integrated orbits in a screened central field.
debye_e = np.sqrt(eps0 * Te / (density * e))
debye_i = np.sqrt(eps0 * Ti / (density * e))
screening = 1 / np.sqrt(1 / debye_e**2 + 1 / debye_i**2)
screening_radii = screening / radius


def closest_approach(impact, strength):
    """Lengths in grain radii; strength is surface energy / kinetic energy."""
    def motion(_, state):
        px, py, vx, vy = state
        r = np.hypot(px, py)
        push = strength * np.exp(-(r - 1) / screening_radii)
        push *= 1 / r**2 + 1 / (r * screening_radii)
        return [vx, vy, push * px / r, push * py / r]

    def turning(_, state):
        return state[0] * state[2] + state[1] * state[3]

    turning.terminal = True
    turning.direction = 1
    start = 20 * screening_radii
    orbit = solve_ivp(motion, (0, 3 * start),
                      [-start, impact, np.sqrt(2), 0], method="DOP853",
                      events=turning, rtol=1e-10, atol=1e-10)
    final = orbit.y_events[0][0]
    return np.hypot(final[0], final[1])


ion_impact = np.sqrt(1 - phi / Ti)
electron_energy = 10.0
electron_impact = np.sqrt(1 + phi / electron_energy)
for impact, strength in ((ion_impact, phi / Ti),
                         (electron_impact, -phi / electron_energy)):
    assert abs(closest_approach(impact, strength) - 1) < 1e-4
    assert closest_approach(0.98 * impact, strength) < 1
    assert closest_approach(1.02 * impact, strength) > 1

# Response to a change of ion current.
sensitivity = 1 / (1 / Te + 1 / (Ti - phi))
phi_up = solve_balance(electron_quadrature,
                       lambda p: 1.001 * ion_quadrature(p))
phi_down = solve_balance(electron_quadrature,
                         lambda p: 0.999 * ion_quadrature(p))
measured_sensitivity = (phi_up - phi_down) / np.log(1.001 / 0.999)
assert np.isclose(sensitivity, measured_sensitivity, rtol=1e-3)
phi_equal = lambert_potential(Te, Te)
assert phi_equal < phi


# Charge from the surface field of the linearly screened potential.
def screened_potential(r, surface_phi=phi):
    return surface_phi * radius / r * np.exp(-(r - radius) / screening)


capacitance = 4 * np.pi * eps0 * radius * (1 + radius / screening)
step = 1e-4 * radius
surface_field = -(screened_potential(radius + step)
                  - screened_potential(radius - step)) / (2 * step)
charge = capacitance * phi
assert np.isclose(charge, 4 * np.pi * eps0 * radius**2 * surface_field,
                  rtol=1e-6)
charge_number = -charge / e

# Fluctuations from the stationary chain of single-electron charge changes.
charge_rms = np.sqrt(capacitance * sensitivity / e)
numbers = np.arange(int(0.5 * charge_number), int(1.6 * charge_number))
chain_potential = -numbers * e / capacitance
log_weight = np.zeros(len(numbers))
log_weight[1:] = np.cumsum(np.log(electron_current(chain_potential[:-1])
                                / ion_current(chain_potential[1:])))
weights = np.exp(log_weight - log_weight.max())
weights /= weights.sum()
chain_mean = np.sum(weights * numbers)
chain_rms = np.sqrt(np.sum(weights * (numbers - chain_mean)**2))
assert abs(chain_mean - charge_number) < 2
assert np.isclose(chain_rms, charge_rms, rtol=0.03)

# Ion flow at the Bohm speed, as at a sheath edge.
bohm_speed = np.sqrt(e * Te / mi)
phi_flow = solve_balance(
    electron_current,
    lambda p: area * density * e * bohm_speed * (1 - p / (Te / 2)))
assert phi_flow < phi

# Druyvesteyn electrons with the Maxwellian's mean energy.
druy_scale = 1.5 * Te * gamma(0.75) / gamma(1.25)


def druy_shape(energy):
    return np.exp(-(energy / druy_scale)**2)


druy_mean = (quad(lambda E: E**1.5 * druy_shape(E), 0, 60)[0]
             / quad(lambda E: E**0.5 * druy_shape(E), 0, 60)[0])
assert np.isclose(druy_mean, 1.5 * Te, rtol=1e-6)
phi_druy = solve_balance(
    lambda p: quadrature_current(me, Te, druy_shape, -p), ion_current)
assert phi_druy > phi


# Rough estimate of extra ion collection after charge exchange near the grain.
# It is several times too low: following ions through repeated exchanges puts
# the potential at about -6.9 to -6.6 V at 5 mTorr.
def free_path(pressure):
    gas_density = pressure * 1e-3 * const.torr / (e * Ti)
    return 1 / (gas_density * exchange_cross_section)


def trapping_radius(surface_phi):
    argument = (-surface_phi * radius * np.exp(radius / screening)
                / (1.5 * Ti * screening))
    return screening * lambertw(argument).real


trap = trapping_radius(phi)
assert np.isclose(-screened_potential(trap), 1.5 * Ti, rtol=1e-8)


def collisional_potential(pressure):
    def ion(p):
        extra = (np.pi * trapping_radius(p)**3 / free_path(pressure)
                 * density * e * mean_speed(Ti, mi))
        return ion_current(p) + extra
    return solve_balance(electron_current, ion)


phi_low_pressure = collisional_potential(pressure_mtorr)
phi_high_pressure = collisional_potential(high_pressure_mtorr)
assert phi < phi_low_pressure < phi_high_pressure

# Ion-induced emission and electron depletion by many grains.
phi_emission = solve_balance(
    electron_current, lambda p: (1 + emission_yield) * ion_current(p))
phi_cloud = solve_balance(
    lambda p: electron_current(p)
    * (1 + dust_density * capacitance * p / (e * density)), ion_current)
cloud_fraction = -dust_density * capacitance * phi_cloud / (e * density)
assert phi_emission > phi and phi_cloud > phi
assert 0 < cloud_fraction < 1

# Outer barriers: capture needs positive radial energy at every outer radius.
energies = np.geomspace(1e-7, 30, 800) * Ti
radii = np.geomspace(1, 30 * screening_radii, 3000)
barrier_potential = phi / radii * np.exp(-(radii - 1) / screening_radii)
capture_squared = np.min(
    radii**2 * (1 - barrier_potential / energies[:, None]), axis=1)
energy_weight = energies * np.exp(-energies / Ti)
barrier_current = trapezoid(energy_weight * capture_squared, energies)
free_current = trapezoid(energy_weight * (1 - phi / energies), energies)
barrier_loss = 1 - barrier_current / free_current
assert 0 <= barrier_loss < 0.01
gyroradius = np.sqrt(me * e * Te) / (e * field)
assert gyroradius > 100 * radius


def show(label, value, unit, style=".3f"):
    print(f"{label}: {value:{style}} {unit}".rstrip())


show("Electron temperature", Te, "eV")
show("Ion and gas temperature", Ti, "eV")
show("Ion/electron mass ratio", mi / me, "", ".1f")
show("Temperature ratio Te/Ti", ratio, "")
show("Prefactor sqrt(me Ti/(mi Te))", prefactor, "", ".5e")
show("Lambert argument", np.exp(Ti / Te) / (prefactor * ratio), "", ".4f")
for index, value in enumerate(newton_potentials):
    show(f"Newton potential {index}", value, "V", ".5f")
show("Floating potential, Lambert", phi, "V", ".5f")
show("Floating potential, quadrature", phi_numeric, "V", ".5f")
show("Normalized depth -phi/Te", -phi / Te, "", ".4f")
show("Electron Boltzmann factor", np.exp(phi / Te), "", ".5f")
show("Ion focusing factor 1-phi/Ti", 1 - phi / Ti, "", ".2f")
show("Potential if Ti=Te", phi_equal, "V")
show("Sensitivity S", sensitivity, "V")
show("Grain radius", radius * 1e9, "nm", ".1f")
show("Plasma density", density * 1e-6, "cm^-3", ".2e")
show("Electron mean speed", mean_speed(Te, me) * 100, "cm/s", ".4e")
show("Ion mean speed", mean_speed(Ti, mi) * 100, "cm/s", ".4e")
show("Each current at balance", ion_current(phi) * 1e12, "pA")
show("Screening length", screening * 1e6, "um")
show("Grain radius/screening length", radius / screening, "", ".5f")
show("Grain charge magnitude", charge_number, "electrons", ".1f")
show("Charge rms, formula", charge_rms, "electrons", ".2f")
show("Charge rms, chain", chain_rms, "electrons", ".2f")
show("Potential rms", charge_rms * e / capacitance, "V")
show("Potential with Bohm ion flow", phi_flow, "V")
show("Potential with Druyvesteyn electrons", phi_druy, "V")
show("Gas pressure", pressure_mtorr, "mTorr", ".1f")
show("Exchange cross-section, rough", exchange_cross_section * 1e4,
     "cm^2", ".1e")
show("Ion free path", free_path(pressure_mtorr) * 1e6, "um", ".1f")
show("Ion trapping radius R0", trap * 1e6, "um")
show("Potential with collisions, shift underestimated", phi_low_pressure, "V")
show("Higher pressure", high_pressure_mtorr, "mTorr", ".1f")
show("Potential at higher pressure, shift underestimated", phi_high_pressure, "V")
show("Emission yield, rough", emission_yield, "", ".2f")
show("Potential with emission", phi_emission, "V")
show("Dust density in cloud", dust_density * 1e-6, "cm^-3", ".2e")
show("Cloud charge/ion charge", cloud_fraction, "")
show("Potential in dust cloud", phi_cloud, "V")
show("Ion current lost to barriers", barrier_loss * 100, "%", ".2g")
show("Magnetic field", field * 1e4, "G", ".1f")
show("Electron gyroradius", gyroradius * 1e6, "um", ".1f")
print("all assertions hold")
```

It prints:

```
Electron temperature: 3.000 eV
Ion and gas temperature: 0.026 eV
Ion/electron mass ratio: 72820.7
Temperature ratio Te/Ti: 115.385
Prefactor sqrt(me Ti/(mi Te)): 3.44984e-04
Lambert argument: 25.3406
Newton potential 0: -6.00000 V
Newton potential 1: -7.05406 V
Newton potential 2: -7.08297 V
Newton potential 3: -7.08299 V
Floating potential, Lambert: -7.08299 V
Floating potential, quadrature: -7.08299 V
Normalized depth -phi/Te: 2.3610
Electron Boltzmann factor: 0.09433
Ion focusing factor 1-phi/Ti: 273.42
Potential if Ti=Te: -11.971 V
Sensitivity S: 2.110 V
Grain radius: 100.0 nm
Plasma density: 1.00e+10 cm^-3
Electron mean speed: 1.1592e+08 cm/s
Ion mean speed: 3.9989e+04 cm/s
Each current at balance: 5.503 pA
Screening length: 11.935 um
Grain radius/screening length: 0.00838
Grain charge magnitude: 496.0 electrons
Charge rms, formula: 12.15 electrons
Charge rms, chain: 12.16 electrons
Potential rms: 0.174 V
Potential with Bohm ion flow: -11.677 V
Potential with Druyvesteyn electrons: -6.266 V
Gas pressure: 5.0 mTorr
Exchange cross-section, rough: 1.0e-14 cm^2
Ion free path: 6249.0 um
Ion trapping radius R0: 8.778 um
Potential with collisions, shift underestimated: -7.002 V
Higher pressure: 100.0 mTorr
Potential at higher pressure, shift underestimated: -5.995 V
Emission yield, rough: 0.10
Potential with emission: -6.883 V
Dust density in cloud: 1.00e+07 cm^-3
Cloud charge/ion charge: 0.418
Potential in dust cloud: -5.970 V
Ion current lost to barriers: 0.0093 %
Magnetic field: 300.0 G
Electron gyroradius: 137.7 um
all assertions hold
```
